# Photon Recycling and the Radiative Lifetime of GaAs Double Heterostructures

**Q.** I want to predict the luminescence decay of a GaAs double heterostructure: a p-type layer 10 µm thick, hole density $N=10^{17}\ \mathrm{cm^{-3}}$, between transparent claddings, still on its GaAs substrate. I take $B=1.195\times10^{-9}\ \mathrm{cm^3/s}$, a value computed from a model absorption spectrum, not a measured one. If recombination is purely radiative, the measured lifetime must be $1/(BN)=8.37$ ns. What could be wrong with that?

**A.** The number is right, but it answers another question. It is the mean time an electron waits before it emits a photon. A luminescence decay follows the number of excess electrons still in the layer, and an emission lowers that number for good only if the photon does not make a new electron-hole pair there.

Let $\delta$ be the excess density of electrons, equal to that of holes by neutrality. Photons are emitted at the rate $Bnp_h$ per volume, where $n$ and $p_h$ are the electron and hole densities; the symbol $p$ is reserved for a probability. With $p_h=N+\delta$ and $n=n_i^2/N+\delta$, the emission in excess of equilibrium is

$$B(np_h-n_i^2)=B\left(N\delta+\delta^2+\frac{n_i^2}{N}\delta\right)\approx BN\delta ,$$

because $\delta\ll N$ (low injection) and $n_i\ll N$. Let $p$ be the probability that an emitted photon is absorbed in the same layer by lifting an electron from the valence to the conduction band. Each such absorption returns one pair. With a nonradiative rate $A$,

$$\frac{d\delta}{dt}=-A\delta-BN\delta+pBN\delta=-\left[A+(1-p)BN\right]\delta .$$

The decay is exponential, with

$$\frac1\tau=A+(1-p)BN .$$

For $A=0$ the lifetime is $1/[(1-p)BN]$, longer than yours by the factor $1/(1-p)$. Your formula needs $p=0$.

**Q.** Reabsorption delays the photon, I agree. But light crosses 10 µm in a fraction of a picosecond. How can that matter on a scale of nanoseconds?

**A.** The flight does not matter; the new wait does. After reabsorption the electron thermalizes and waits another $1/(BN)$ on average. With $A=0$, the first emission certainly happens, the second with probability $p$, the third with probability $p^2$, and so on. The mean number of emissions per initial pair is

$$1+p+p^2+\dots=\frac{1}{1-p},$$

and each costs a mean time $1/(BN)$. That is the same lifetime again.

The flight time is bounded. I shall include a parasitic absorption $\alpha_p=3\ \mathrm{cm^{-1}}$, which removes photons without making pairs. The mean flight time of a photon that stays in the layer is then at most $n_r/(c\,\alpha_p)=40$ ps, with refractive index $n_r=3.6$. This is far below 8.37 ns, so the rate equation may treat reabsorption as immediate.

**Q.** Then everything hangs on $p$. But a luminescence photon has about the gap energy, where absorption begins. Why should the layer absorb its own light?

**A.** Because emission and absorption use the same transitions. Take a lower level with occupation $f_v$ and an upper one with occupation $f_c$, separated by the photon energy $E$. For one photon mode, absorption minus stimulated emission is proportional to

$$f_v(1-f_c)-f_c(1-f_v)=f_v-f_c ,$$

and spontaneous emission into that mode is proportional, with the same constant, to $f_c(1-f_v)$. Let each band be in equilibrium with its own Fermi level, and let $\Delta\mu$ be the separation of the two Fermi levels. Write $f_c=1/(e^a+1)$ and $f_v=1/(e^b+1)$, so that $a-b=(E-\Delta\mu)/kT$. Then $1-f_v=e^bf_v$, and

$$\frac{1}{f_c}-\frac1{f_v}=e^a-e^b\quad\Rightarrow\quad f_v-f_c=f_cf_v\,(e^a-e^b).$$

The ratio of spontaneous emission to net absorption is therefore

$$\frac{f_c(1-f_v)}{f_v-f_c}=\frac{e^b}{e^a-e^b}=\frac{1}{e^{(E-\Delta\mu)/kT}-1}\approx e^{\Delta\mu/kT}e^{-E/kT}.$$

The last step holds for $E-\Delta\mu\gg kT$, which is the case for nondegenerate carriers. The ratio depends on $E$ alone, so it holds for the sum over all level pairs at that energy.

A photon in the material is absorbed at the rate $\alpha c/n_r$, with $\alpha(E)$ the interband absorption coefficient; I neglect the dispersion of $n_r$. The number of modes per volume and energy follows from two polarizations and $k=2\pi n_rE/(hc)$:

$$\frac{2\cdot4\pi k^2}{(2\pi)^3}\frac{dk}{dE}=\frac{8\pi n_r^3E^2}{h^3c^3}.$$

Multiplying the mode density, the absorption rate and the ratio gives the emission per volume:

$$e^{\Delta\mu/kT}R_0,\qquad R_0=\int\frac{8\pi n_r^2E^2}{h^3c^2}\,\alpha(E)\,e^{-E/kT}\,dE .$$

Nondegenerate carriers also obey $np_h=n_i^2e^{\Delta\mu/kT}$, so the emission is $Bnp_h$ with $B=R_0/n_i^2$. The emitted photons have the normalized spectrum

$$S(E)\propto\alpha(E)\,E^2e^{-E/kT}.$$

The factor $\alpha$ in $S$ answers your question: the layer emits only where it absorbs.

**Q.** Is that how my $B$ was obtained?

**A.** Yes. It is the output of a model with round parameters of the size met in GaAs at 300 K, so the match with your value holds by construction and is no test against measurement. The gap is $E_g=1.42$ eV and $\alpha(E_g)=8000\ \mathrm{cm^{-1}}$. Below the gap $\alpha$ falls as $\exp[(E-E_g)/7\ \mathrm{meV}]$; above it $\alpha$ grows as $1+(E-E_g)/140\ \mathrm{meV}$. The integral gives $R_0=4780\ \mathrm{cm^{-3}s^{-1}}$, and with $n_i=2\times10^6\ \mathrm{cm^{-3}}$

$$B=\frac{4780}{(2\times10^6)^2}\ \mathrm{cm^3/s}=1.195\times10^{-9}\ \mathrm{cm^3/s}.$$

This value is sensitive to $E_g$ and $n_i$, so the lifetimes in nanoseconds are model results. The factor $1/(1-p)$ does not contain $n_i$.

The average of $\alpha$ over the emitted spectrum is $8318\ \mathrm{cm^{-1}}$, which corresponds to an absorption length of 1.2 µm. Your layer is several such lengths thick.

**Q.** So how do I get $p$ for a real layer? Some light must get out.

**A.** We follow the photons as rays, neglecting interference. Assume that the excess density is uniform in depth, that the layer is wide, and that the claddings have the same index as the layer. The front borders on air. Rays within the critical angle, $\sin\theta_c=1/n_r$, leave; I assume full transmission there, as with a good antireflection coating. All others are totally reflected. Rays that enter the substrate are absorbed there and lost to the layer.

Let $\mu=|\cos\theta|$, measured from the layer normal, and let $t=(\alpha+\alpha_p)d$ be the optical thickness of a layer of thickness $d$. A photon born at distance $s$ from the face it is heading for has a path $s/\mu$ to go. It arrives with probability $e^{-ts/(d\mu)}$. Averaged over the birth depth, this is

$$g(\mu)=\frac1d\int_0^d e^{-ts/(d\mu)}ds=\frac{\mu}{t}\left(1-e^{-t/\mu}\right).$$

Emission is isotropic, so half the photons go up, half go down, and $\mu$ is uniform between 0 and 1. The escape cone is $\mu_c<\mu<1$ with $\mu_c=\sqrt{1-1/n_r^2}$. Three groups leave the layer:

- upward photons inside the cone: $\frac12\int_{\mu_c}^1g\,d\mu$;
- downward photons: $\frac12\int_0^1g\,d\mu$;
- upward photons outside the cone, which are reflected and must then cross the whole layer: $\frac12\int_0^{\mu_c}g\,e^{-t/\mu}d\mu$.

Splitting the second integral at $\mu_c$ and adding, we get

$$Q_{\rm sub}=\int_{\mu_c}^1g\,d\mu+\frac12\int_0^{\mu_c}g\left(1+e^{-t/\mu}\right)d\mu .$$

A photon that does not leave is absorbed, and a fraction $\alpha/(\alpha+\alpha_p)$ of these absorptions makes a pair. Hence

$$p=\int S(E)\,\frac{\alpha}{\alpha+\alpha_p}\,\left[1-Q(E)\right]dE .$$

**Q.** Before the number, what does $Q_{\rm sub}$ do in the simple limits?

**A.** For $t\to0$, $g\to1$, and $Q_{\rm sub}\to(1-\mu_c)+\mu_c=1$. Every photon leaves, $p=0$, and your formula is recovered. For $t\gg1$ the exponentials drop out, $g\to\mu/t$, and

$$Q_{\rm sub}\to\frac1t\left[\frac{1-\mu_c^2}{2}+\frac{\mu_c^2}{4}\right]=\frac{1+1/n_r^2}{4t},\qquad 1-\mu_c^2=\frac1{n_r^2}.$$

The bracket is $\frac12-\frac14\mu_c^2=\frac14+\frac14(1-\mu_c^2)$, which gives the numerator. Most of the loss, the term $1/(4t)$, would remain even if no light at all escaped to the air: it goes into the substrate.

**Q.** Then I can estimate it myself. With $8318\ \mathrm{cm^{-1}}$ and 10 µm, $t=8.3$, so $1-p\approx1.077/(4\times8.3)=0.032$, a factor of about 31.

**A.** The full average gives $p=0.9373$ and a factor of 16. Your estimate is too high because it puts the average absorption into $Q$ instead of averaging $Q$. As a function of $t$, $Q$ is a sum of decaying exponentials with positive weights, so it is convex. The average of a convex function is never below the function at the average. The spread of $\alpha$ over the spectrum therefore increases the loss. Here 23% of the photons are emitted below the gap, where $\alpha$ falls steeply.

For your layer with $A=0$,

$$\tau_{\rm rad}=15.96\times8.37\ \mathrm{ns}=133.6\ \mathrm{ns}.$$

**Q.** How does the factor depend on the thickness and on the back side?

**A.** Strongly on both. If the substrate is removed and the back also borders on air, with the same assumptions as at the front, rays outside the cone are trapped until they are absorbed. Both faces then lose light only through their cones:

$$Q_{\rm free}=\frac12\int_{\mu_c}^1g\,d\mu+\frac12\int_{\mu_c}^1g\,d\mu=\int_{\mu_c}^1g\,d\mu .$$

The same average over the spectrum gives these factors $1/(1-p)$:

| $d$ (µm) | on substrate | substrate removed |
|---:|---:|---:|
| 0.5 | 2.1 | 29 |
| 1 | 3.1 | 34.5 |
| 2 | 4.95 | 45 |
| 5 | 9.6 | 76 |
| 10 | 16 | 114 |

In this model the factor on a substrate reaches ten at 5.3 µm. Even at half a micrometre, $1/(BN)$ is too short by a factor of two.

**Q.** Why is the last column so large even for the thinnest layer?

**A.** For $t\to0$ we have $g\to1$ and $Q_{\rm free}\to1-\mu_c=0.0394$. Without parasitic absorption the factor then starts at $1/0.0394\approx25$, however thin the layer is within ray optics. A trapped ray crosses a thin layer many times and is absorbed in the end. For an opaque layer $Q_{\rm free}\to(1-\mu_c^2)/(2t)=1/(2n_r^2t)$, so the escape loss falls further with thickness. The total loss $1-p$ cannot fall below $\int S\,\alpha_p/(\alpha+\alpha_p)\,dE$, the value the formula for $p$ gives at $Q=0$.

Such large factors are fragile, because any other loss competes with a very small $1-p$. At 10 µm, setting $\alpha_p=0$ raises the factor from 114 to 149. In terms of loss, $1-p$ changes from $1/114.2=0.0088$ to $1/149.3=0.0067$. An absorption of $3\ \mathrm{cm^{-1}}$ seems negligible beside $8000\ \mathrm{cm^{-1}}$, but the interband absorption itself drops to $3\ \mathrm{cm^{-1}}$ at $7\ \mathrm{meV}\times\ln(8000/3)=55$ meV below the gap. A trapped photon is lost with probability $\alpha_p/(\alpha+\alpha_p)$, which is one half at that energy. Fewer than one photon in a thousand is emitted so deep, but a trapped one is then more likely lost than recycled, and these photons carry nearly a quarter of the extra loss. About two thirds comes from the tail between there and the gap, where each photon is less at risk but there are more of them, and the rest from above the gap.

**Q.** Back to my layer on its substrate. Will I measure 134 ns?

**A.** Only if nonradiative recombination is negligible against the reduced radiative rate, which is a harder condition than before. Suppose $1/A=500$ ns. Against 8.37 ns that looks harmless: without recycling the lifetime would be 8.23 ns. With recycling,

$$\frac1\tau=\frac1{500\ \mathrm{ns}}+\frac1{133.6\ \mathrm{ns}}\quad\Rightarrow\quad\tau=105.4\ \mathrm{ns}.$$

To see the general rule, define $\eta=BN/(A+BN)$, the probability that a pair emits before it recombines nonradiatively. Then $BN=\eta(A+BN)$, and

$$A+(1-p)BN=(A+BN)-pBN=(A+BN)(1-\eta p).$$

The total lifetime is lengthened by $1/(1-\eta p)$, not by $1/(1-p)$. Here $\eta=0.9835$, and the factor is 12.8 instead of 16. For $\eta\ll1$ it tends to 1: a poor layer shows no recycling in its decay, however well it reabsorbs its light.

**Q.** Could I avoid the whole issue by measuring $1/\tau$ for several dopings and taking $B$ from the slope?

**A.** No. If $A$ and $p$ do not vary with $N$, the slope of

$$\frac1\tau=A+\left[(1-p)B\right]N$$

is $(1-p)B$. For 10 µm layers like yours it is $7.5\times10^{-11}\ \mathrm{cm^3/s}$, sixteen times below $B$. To obtain $B$ from such layers you need $p$ for your structure. Otherwise get $B$ from the absorption spectrum as above, or use a structure in which $p$ is small; in this model $p\to0$ as a layer on its substrate becomes thin. If doping changes $A$ or the absorption edge, the plot need not even be straight.

**Q.** You assumed a uniform excess density. But photons are lost at the faces, so surely the density adjusts itself.

**A.** It does, and one can say in which direction this moves the result. Let $K(z,z')\,dz$ be the probability that a photon emitted at depth $z'$ makes a pair between $z$ and $z+dz$. With diffusion coefficient $D$, no surface recombination and $A=0$,

$$\frac{\partial\delta}{\partial t}=D\frac{\partial^2\delta}{\partial z^2}-BN\delta+BN\int_0^dK(z,z')\,\delta(z')\,dz',$$

with $\partial\delta/\partial z=0$ at both faces. Each ray path can be run backwards with the same attenuation, so $K(z,z')=K(z',z)$. The decay rates are then eigenvalues of a symmetric operator, and the slowest rate $\lambda$ is the minimum over all profiles of

$$\frac{D\int(\delta')^2dz+BN\left[\int\delta^2dz-\iint\delta(z)K(z,z')\delta(z')\,dz\,dz'\right]}{\int\delta^2dz},$$

where $\delta'=d\delta/dz$ and an integration by parts has produced the first term. Insert the uniform profile $\delta=1$. The diffusion term vanishes, and $\frac1d\iint K\,dz\,dz'$ is the recycling probability averaged over the birth depth, which is $p$. So

$$\lambda\le(1-p)BN .$$

The late decay is never faster than the uniform formula says. For your layer, $D=100\ \mathrm{cm^2/s}$ gives 134.0 ns, against 133.6 ns for a uniform profile. With $D=1\ \mathrm{cm^2/s}$ it is about 158 ns, 19% longer than the uniform value. Fast diffusion keeps the profile flat, because any slope is then costly in the first term.

**Q.** And if I excite the layer strongly?

**A.** Then $\delta^2$ can no longer be dropped. For nondegenerate carriers and a uniform profile, the radiative part becomes

$$\frac{d\delta}{dt}=-(1-p)B\,(N+\delta)\,\delta .$$

The decay is faster at first and not exponential, so no single lifetime describes it. The factor $1-p$ remains as long as the absorption is not changed by the carriers. At degenerate densities that fails, and both $B$ and $p$ must be recalculated.

**Q.** How far can I trust the $p$ you used?

**A.** Within the model, the numerical check tests it by tracing single photons through all their reflections, and it tests the lifetime by simulating carriers that emit and are regenerated. The simulated mean life is 105.2 ns, against 105.4 ns from the formula. For a real sample, the uncertain inputs are the absorption tail, the optics of the back side (including any index step at the cladding, which the model sets to zero) and, mainly when the substrate is removed, the parasitic losses and the transmission of both faces. Those, together with the nonradiative rate $A$, are what you should determine before reading a radiative coefficient from a decay.

## Numbers as computed

```
temperature = 300 K, kT = 25.85 meV
gap = 1.42 eV, refractive index = 3.6
absorption at the gap = 8000 cm^-1
tail energy = 7 meV, rise energy = 140 meV
parasitic absorption = 3 cm^-1
intrinsic density = 2.0e+06 cm^-3, N = 1.0e+17 cm^-3
equilibrium emission rate R0 = 4780 cm^-3 s^-1
radiative coefficient B = 1.195e-09 cm^3/s
critical angle = 16.13 degrees
one-face cone, share of a hemisphere = 0.0394
spectrum-averaged absorption = 8318 cm^-1
share of photons emitted below the gap = 0.229
thickness (um) | on substrate: p, factor | removed: p, factor
   0.5 | 0.5309, 2.13 | 0.9657, 29.2
   1.0 | 0.6794, 3.12 | 0.9710, 34.5
   2.0 | 0.7980, 4.95 | 0.9780, 45.4
   5.0 | 0.8959, 9.60 | 0.9868, 75.9
  10.0 | 0.9373, 15.96 | 0.9912, 114.2
thickness for factor 10 on substrate = 5.28 um
10 um, removed, no parasitic absorption: factor = 149.3
All lines below: 10 um layer on substrate
p from ray tracing = 0.9380 (formula 0.9373)
p from ray tracing, substrate removed = 0.9912 (formula 0.9912)
p from cell-to-cell kernel = 0.93734
emission time 1/(BN) = 8.37 ns
recycled radiative lifetime = 133.6 ns
mean number of emissions per pair, A = 0: 15.96
nonradiative time 1/A = 500 ns
internal radiative share eta = 0.9835
total lifetime without recycling = 8.23 ns
total lifetime with recycling = 105.4 ns
lengthening of total lifetime = 12.81
mean of simulated carrier lives = 105.2 ns
apparent coefficient (1-p)B = 7.488e-11 cm^3/s
slowest radiative decay, D = 100 cm^2/s: 134.0 ns
slowest radiative decay, D = 1 cm^2/s: 158.4 ns
longest mean photon flight time = 40 ps
```
